# Fixed Charge Shifts a Nanocrystal's Coulomb Oscillations, Not Its Charging Energy

## What scaling and superposition allow

A metallic nanocrystal in an insulator carries $N$ excess electrons, hence charge $-Ne$ with $e>0$. It exchanges electrons with a grounded electrode. A gate is held at voltage $V_g$, and immobile charges $q_t$ sit at trap sites $t$ in the insulator. The dielectric is linear.

If all charges and voltages are multiplied by $\lambda$, all fields grow by $\lambda$ and the electrostatic energy by $\lambda^2$. By superposition, this energy is a sum of products of two sources. Terms in $N^2$, $Nq_t$ and $NV_g$ are allowed; a term $N^2q_t$, with three sources, is not. The coefficient of $N^2$ therefore depends on geometry and dielectric constants, but not on the trapped charge. A difference in work function adds a term linear in $N$. The energy must have the form

$$F(N)=\tfrac12UN^2-UnN+\text{terms independent of }N. \tag{1}$$

Here $U$ is an energy and $n$ a dimensionless offset, linear in $V_g$ and the $q_t$. Completing the square gives $F(N)=\tfrac12U(N-n)^2$ plus terms independent of $N$. Background charge can move the parabola along the $N$ axis but cannot change its curvature.

The charging energy means this curvature,

$$F(N+1)-2F(N)+F(N-1)=U. \tag{2}$$

It differs from the cost of adding the next electron at a given gate voltage,

$$F(N+1)-F(N)=\tfrac12U\left[(N+1-n)^2-(N-n)^2\right]=U\left(N+\tfrac12-n\right), \tag{3}$$

which does depend on $n$. The claim that a trapped charge changes the charging energy confuses (3) with (2).

## A counter-example: one trapped electron

Take a silver-like sphere of diameter 5 nm in SiO$_2$ of relative permittivity 3.9. Below it are 2 nm of tunnel oxide and an $n^+$ silicon electrode, treated as a conductor; above it are 8 nm of control oxide and a gate of the same material. The sphere's work function exceeds the electrode's by $W=0.25$ eV, a rough typical value. The temperature is 300 K, so $kT=0.0259$ eV.

The electrostatic solution gives total capacitance $C=1.555$ aF and gate capacitance $C_g=0.4486$ aF. Thus

$$U=\frac{e^2}{C}=0.1030\text{ eV},\qquad \frac{e}{C_g}=0.3572\text{ V}.$$

Without trapped charge and at $V_g=0$, the work-function difference alone gives $n=CW/e^2=2.427$. The nearest integer is 2, so the ground state has $N=2$. By (3), adding an electron costs

$$0.10302\,(2.5-2.4267)=0.0076\text{ eV}.$$

Removing one costs

$$F(1)-F(2)=U\left(n-\tfrac32\right)=0.1030\,(2.427-1.5)=0.0955\text{ eV}.$$

Now fix one electron at site A, 1 nm above the top of the sphere. It shifts the offset by $-0.640$, so $n=1.787$, and $N=2$ remains the ground state. The two costs become

$$0.1030\,(2.5-1.787)=0.0735\text{ eV},\qquad
0.1030\,(1.787-1.5)=0.0295\text{ eV}.$$

The addition cost has risen nearly tenfold, as if the nanocrystal had become harder to charge. But removal has become cheaper by the same amount, and the sum is still 0.1030 eV.

The table also includes site B, in the middle of the tunnel oxide, and site C, 3 nm below the gate. Each row has at most one trapped electron, and the costs are at $V_g=0$.

| Site | Offset shift | Add (eV) | Remove (eV) | 4/5 peak (V) |
|---|---:|---:|---:|---:|
| none | 0 | 0.0076 | 0.0955 | 0.740 |
| A | −0.640 | 0.0735 | 0.0295 | 0.969 |
| B | −0.409 | 0.0496 | 0.0534 | 0.886 |
| C | −0.152 | 0.0233 | 0.0798 | 0.795 |

These costs were computed from the energy as a sum of charges times potentials. In all four cases their sum agrees with $e^2/C$, where $C$ comes from a separate problem with the island at unit potential.

The last column gives the gate voltage at which four and five electrons have equal energy. For A the displacement is $0.640\times0.3572=0.229$ V, which takes the peak from 0.740 to 0.969 V. The spacing between successive peaks is 0.357 V in every row.

The addition cost can even vanish. A charge $+0.1146e$ at A shifts $n$ by $0.1146\times0.640=0.073$, from 2.427 to 2.500. Adding the third electron then costs nothing, while removing the second costs 0.1030 eV. The blockade is lifted at this gate voltage, with $U$ unchanged.

## The general statement

Let the dielectric be linear, the trapped charges immobile during the gate sweep, and the capacitances constant. Let the metal's level structure be negligible. Then

$$F(N)=\frac{e^2}{2C}(N-n)^2+\text{terms independent of }N,$$
$$n=\frac{C_gV_g}{e}+\sum_t\frac{w_tq_t}{e}+\frac{CW}{e^2}. \tag{4}$$

The number $w_t$ is the potential at site $t$, divided by the island potential, when the island is raised to a potential, the other conductors are grounded and no trapped charge is present. Three results follow:

1. The charging energy is $e^2/C$, whatever the $q_t$.
2. The pattern against gate voltage is translated by $-\sum_t w_tq_t/C_g$.
3. If $\sum_t w_tq_t/e$ is an integer, the pattern is unchanged and the electron number is relabelled.

An integer offset is not the same as an integer number of trapped electrons. Between the conductors the unit-island potential has no interior maximum or minimum, so $0<w_t<1$. One electron outside the nanocrystal therefore gives a fractional offset. Electrons at A, B and C together would give $-0.640-0.409-0.152=-1.20$, and the pattern would look as if the offset were $-0.20$.

## Proof of the energy formula

Let $\phi$ and $\phi'$ be the potentials of two charge distributions $\rho$ and $\rho'$, including the surface charges on conductors. With $\nabla\cdot(\varepsilon\nabla\phi)=-\rho$, and likewise for the primed quantities,

$$\int(\phi'\rho-\phi\rho')\,d^3r
=-\int\nabla\cdot\left(\varepsilon\phi'\nabla\phi-\varepsilon\phi\nabla\phi'\right)d^3r=0. \tag{5}$$

The first equality holds because the terms $\varepsilon\nabla\phi'\cdot\nabla\phi$ cancel. The second holds because the integral becomes a surface term at infinity, which vanishes for a finite arrangement. Wide plates are the limit of such arrangements.

Apply (5) to two situations. In the first, the island has charge $Q$ and potential $V_i$, the gate is at $V_g$, the electrode is grounded, and the trapped charges are present. In the second, the island is at potential $u$, the gate and electrode are grounded, and there are no trapped charges. By definition, the second situation has island charge $Cu$, gate charge $-C_gu$ and trap-site potentials $w_tu$.

The charges of the first situation times the potentials of the second give $Qu+\sum_tq_tw_tu$. The grounded gate contributes nothing. The charges of the second times the potentials of the first give $CuV_i-C_guV_g$. Equating the two and dividing by $u$,

$$V_i=\frac{1}{C}\left(Q+C_gV_g+\sum_tw_tq_t\right). \tag{6}$$

Moving charge $dQ$ slowly from the grounded electrode to the island requires work $V_i\,dQ$. At fixed $V_g$ this is the change in $F$, which includes the work of the gate's voltage source. With $S=C_gV_g+\sum_tw_tq_t$, integration from neutrality gives

$$\int_0^{-Ne}\frac{Q+S}{C}\,dQ
=\frac{N^2e^2}{2C}-\frac{NeS}{C}. \tag{7}$$

The second term is negative because positive $S$ raises the island potential and so attracts electrons. The larger work function of the island lowers the energy by $W$ for each electron moved there. Therefore

$$F(N)=\frac{e^2}{2C}N^2-N\left(\frac{eS}{C}+W\right)+\text{const}
=\frac{e^2}{2C}\left[N^2-2N\left(\frac{S}{e}+\frac{CW}{e^2}\right)\right]+\text{const}.$$

The inner bracket is $n$. Adding and subtracting $n^2$ completes the square and gives (4). Since $N$ is absent from $n$, (2) holds with $U=e^2/C$.

Neighbouring charge states have equal energy when (3) vanishes, at $n=N+\tfrac12$. Solving (4) for the gate voltage,

$$V_N=\frac{e}{C_g}\left(N+\frac12-\frac{CW}{e^2}\right)-\frac{1}{C_g}\sum_tw_tq_t. \tag{8}$$

The first term has spacing $e/C_g$. The second is common to all $N$. For trapped electrons $q_t<0$, so every peak moves to higher gate voltage.

## Why the whole conductance curve moves

Equation (8) locates the peaks. To show that their shape moves with them, give the island two contacts of constant conductances $G_1$ and $G_2$, both far below $e^2/h$, and keep only processes in which one electron tunnels through one contact at a time. In the example both share the electrostatics of the lower electrode, which is an idealization.

An electron entering with energy cost $E$ leaves a filled state at energy $\epsilon$ and occupies an empty one at $\epsilon-E$. With the Fermi function $f$, the rate is

$$\frac{G_j}{e^2}\int f(\epsilon)\left[1-f(\epsilon-E)\right]d\epsilon
=\frac{G_j}{e^2}h(E),\qquad h(E)=\frac{E}{e^{E/kT}-1}.$$

This follows from the identity $f(\epsilon)[1-f(\epsilon-E)]=[f(\epsilon-E)-f(\epsilon)]/(e^{E/kT}-1)$, because the integral of the difference of Fermi functions is $E$.

Write $\Delta_N=F(N+1)-F(N)$, and let a small bias raise the electron energies in the contacts by $\mu_1$ and $\mu_2$. Entry from contact $j$ costs $\Delta_N-\mu_j$, and the return step costs the opposite. Since $h(-E)=e^{E/kT}h(E)$, the net electron flow from contact $j$ through the step $N\leftrightarrow N+1$ is

$$J_{j,N}=\frac{G_j}{e^2}h(\Delta_N-\mu_j)
\left[P(N)-P(N+1)e^{(\Delta_N-\mu_j)/kT}\right].$$

Let the bias change the equilibrium ratio to $P(N+1)/P(N)=e^{-\Delta_N/kT}(1+\eta_N)$. To first order,

$$J_{j,N}=\frac{G_j}{e^2}P(N)h(\Delta_N)\left(\frac{\mu_j}{kT}-\eta_N\right). \tag{9}$$

In the steady state there is no net flow from $N$ to $N+1$, so $J_{1,N}+J_{2,N}=0$. This gives $\eta_N=(G_1\mu_1+G_2\mu_2)/[(G_1+G_2)kT]$. Inserting it in (9) for $j=1$ leaves

$$J_{1,N}=\frac{1}{e^2}\frac{G_1G_2}{G_1+G_2}P(N)\frac{h(\Delta_N)}{kT}(\mu_1-\mu_2).$$

For bias $v$, $\mu_1-\mu_2=ev$. The current is $e$ times the sum over $N$, so the conductance is

$$\frac{G}{G_s}=\sum_NP(N)\frac{\Delta_N/kT}{e^{\Delta_N/kT}-1},
\qquad G_s=\frac{G_1G_2}{G_1+G_2}. \tag{10}$$

The equilibrium probabilities are proportional to $e^{-F(N)/kT}$, so everything in (10) depends on $N-n$. If $n$ increases by one, the replacement $N\to N+1$ restores every term. The curve is periodic in $n$, and the mean electron number rises by one per period.

In the example a charge $-1.562e$ at A gives an offset of $-1$. It stands for the combined effect of several traps, not for one electron. The calculated conductance curve then agrees with the uncharged one to about $10^{-11}G_s$, while the mean number of electrons falls by 1.000. Half that charge changes the curve by up to $0.068G_s$, the full height of the oscillation.

At low temperature, two charge states have probability one half each at a peak, and the step between them has $\Delta_N=0$. Since $h(0)=kT$, the peak is $G=G_s/2$. Midway between peaks, adding and removing an electron both cost $U/2$, and the conductance given by (10) vanishes exponentially as $kT/U\to0$. Simultaneous tunnelling through both contacts, neglected here, would leave a small remainder. At 300 K, $kT/U=0.25$, and the calculated conductance varies only between $0.497G_s$ and $0.565G_s$. The period is intact, but the contrast is weak. These numbers assume contacts whose conductance does not depend on electron energy. In $n^+$ silicon doped near $10^{20}$ cm$^{-3}$ the Fermi level lies only about 0.06 eV above the band edge, less than $U$. The peaks then become asymmetric, and at 300 K their maxima can sit tens of millivolts below the voltages (8). This displacement is the same for every peak, so period and translation survive.

## Where pure translation fails

**A trap that fills during the sweep.** Suppose an empty trap captures an electron between two peaks without changing $N$. The preceding peak is at $n=N-\tfrac12$. The next needs the actual offset, now reduced by $w_t$, to reach $N+\tfrac12$. The gate must supply $1+w_t$ units of offset, so this interval is $(1+w_t)e/C_g$. For A it is $1.640\times0.3572=0.586$ V. Minimizing the energy over both trap occupations also gives 0.586 V. The stretched interval records a change in the trap, not in $U$.

**Discrete levels.** Adding fixed level energies to $F(N)$ leaves the shift in (8) common to all peaks if the trap does not alter the levels. Translation survives, but the spacings become irregular, so an integer offset no longer reproduces the pattern. For free electrons at a rough density of 59 nm$^{-3}$, the mean spacing of doubly degenerate levels is 1.9 meV. With equally spaced levels and an offset of one or two electrons, the low-temperature mismatch is at most $(1.9/103)\times357\approx6.6$ mV. It grows for larger offsets. Nearly even spacing requires that shape and disorder lift the symmetry. A perfect free-electron sphere of this size has highly degenerate shells, with gaps of up to about 90 meV near the Fermi level, comparable to $U$, and the estimate does not apply to it.

**A changed tunnel barrier.** Besides shifting the peaks by (8), a trapped charge can alter the contact conductances and hence the peak height. This second effect does not itself move the peaks. For an electron at B, the barrier 1 nm to its side rises by about 0.10 eV on average. With a barrier of 3.1 eV and tunnelling mass $0.42m_e$, both rough, a semiclassical estimate multiplies the local tunnelling probability by 0.68. Most of the current passes closer to the axis, where B lies, and the same estimate weighted over the contact area gives about 0.4. Equation (10) still describes $G/G_s$ if the altered conductances stay constant.

## The model beside a real memory

A sphere of a few nanometres, a thin tunnel oxide and a thicker control oxide are in the range used for nanocrystal memory. The 2 nm tunnel oxide is at the thin end, where retention suffers. A memory normally senses stored charge through a transistor channel rather than current through the nanocrystal. The tunnel conductance in the output, about $10^{-12}$ S, is an overestimate: it treats the sphere's whole cross-section as a flat contact 2 nm from the electrode, with every electron arriving at normal incidence. Allowing for the curved gap and for motion parallel to the surface lowers it to roughly $10^{-15}$ S. This gives currents of order $10^{-17}$ A at 10 mV and a charging time near 1 ms, instead of the 1 µs listed. These figures are for a metal-like electrode; the smaller supply of electrons in silicon doped to $10^{20}$ cm$^{-3}$ lowers the conductance about fivefold more. The gate sweep must be slow compared with the charging time.

Traps 1 nm from a conductor, such as A and B, can exchange electrons much faster than this. In so slow a sweep, a filled trap keeps its electron only if its level stays several $kT$ below the Fermi level of any conductor with which it exchanges electrons. Otherwise its charge is not a fixed background.

A real channel may be depleted, so that its screening changes with gate voltage and $C$ is not constant. An isolated sphere in the oxide would have $U=1.44/(3.9\times2.5)=0.148$ eV. Conductors, or silicon with its higher permittivity, lower this value, so weaker channel screening can raise the present $U$ by less than 44 percent. For an electrode whose screening charge lies 1 nm inside the silicon, the calculated rise is 2.7 percent. In the example the negatively charged sphere depletes the silicon directly beneath it during the sweep, with an oxide field near 1 MV/cm, so the actual depth depends on the doping and somewhat on the charge state. Field penetration into the metal has an estimated scale of 9 percent of the isolated-sphere charging energy. Within linear response it alters $C$, not the independence of $U$ from background charge.

Neighbouring nanocrystals are not a fixed background, because they charge during the sweep. One electron on a neighbour 10 nm away, treated as a point charge, shifts the offset by $-0.070$. If four such neighbours each gain an electron whenever the central one does, the average period grows by about $4\times0.070=28$ percent in this point-charge approximation, which neglects the polarization of the neighbours. In a square array the more distant neighbours raise the same estimate to about 40 percent.

The largest field at the sphere without traps, for $V_g$ up to 1.6 V, is 6.9 MV/cm. This is below a rough SiO$_2$ breakdown field of 10 MV/cm, but not by a wide margin. Charge injected into new traps at such fields would violate the fixed-background condition. The numerical output below lists the remaining values.

## Computed values

```
Sphere radius 2.5 nm; relative permittivity 3.9
Tunnel oxide 2.0 nm; control oxide 8.0 nm
Work-function difference 0.25 eV (rough)
Temperature 300 K; kT 0.02585 eV
Total capacitance 1.5552 aF
Gate capacitance 0.4486 aF
Charging energy e^2/C 0.10302 eV
Gate period e/Cg 0.35715 V
Work-function offset CW/e^2 2.4267 electrons
Trap A height 8.0 nm; w 0.6401
Trap B height 1.0 nm; w 0.4085
Trap C height 12.0 nm; w 0.1525
Below: one trapped electron; costs and conductance at Vg=0
Trap none: offset 0.0000 electrons; ground N 2
  add 0.00755 eV; remove 0.09547 eV; sum 0.10302 eV
  N=4/5 peak 0.7405 V; spacing 0.3572 V; G/Gseries 0.5614
Trap A: offset -0.6401 electrons; ground N 2
  add 0.07350 eV; remove 0.02952 eV; sum 0.10302 eV
  N=4/5 peak 0.9691 V; spacing 0.3572 V; G/Gseries 0.5230
Trap B: offset -0.4085 electrons; ground N 2
  add 0.04964 eV; remove 0.05338 eV; sum 0.10302 eV
  N=4/5 peak 0.8864 V; spacing 0.3572 V; G/Gseries 0.4975
Trap C: offset -0.1525 electrons; ground N 2
  add 0.02326 eV; remove 0.07976 eV; sum 0.10302 eV
  N=4/5 peak 0.7950 V; spacing 0.3572 V; G/Gseries 0.5358
Conductance max 0.5650; min 0.4973 (G/Gseries)
Integer-offset charge at A -1.5622 e
Integer-offset max curve difference 1.3e-11
Half-offset max curve difference 0.0677
Integer-offset change in mean N -1.0000
Gap-closing charge at A 0.1146 e
Closed-gap add 0.00000 eV; remove 0.10302 eV
Switching-trap widest spacing 0.5860 V
Metal electron density 59 nm^-3 (rough)
Mean level spacing 1.908 meV
Level-induced integer mismatch 6.615 mV
Metal screening length 0.0587 nm
Screening correction scale 9.16 percent
Electrode recess 0.333 nm oxide equivalent
Recess change in charging energy 2.72 percent
Neighbour at 10 nm: offset 0.0696 per electron
Largest surface field, no traps 6.940 MV/cm
Tunnel barrier 3.1 eV; mass 0.42 m_e (rough)
Tunnel conductance 1.23e-12 S
Charging time 1.27e-06 s; broadening 5.20e-10 eV
Trap B barrier rise, 1 nm aside 0.1040 eV
Trap B local tunnelling factor 0.6777
```
